# Exact Pauli X and Z-rotation gates on a Boltzmann-machine state: a numerical check

```python
"""
Result under test: a Boltzmann-machine state
    psi(B) = sum_h exp(a.B + b.h + B.W.h),   B_j and h_k in {0, 1},
stays a Boltzmann machine of the same size under two gates on qubit q:
    Pauli X : a_q -> -a_q, b_k -> b_k + W_qk, W_qk -> -W_qk,
              X psi = exp(old a_q) * psi_new
    R_Z(t) = exp(-i t Z/2) : a_q -> a_q + i t,
              R_Z psi = exp(-i t/2) * psi_new
a: visible biases, b: hidden biases, W: weights (visible x hidden), all complex.
Basis order: the first qubit is the leftmost bit. Z|0> = +|0>.
"""
from itertools import product
import numpy as np
from scipy.linalg import expm

PAULI_X = np.array([[0, 1], [1, 0]], dtype=complex)
PAULI_Y = np.array([[0, -1j], [1j, 0]])
PAULI_Z = np.diag([1.0 + 0j, -1.0])


def state_by_sum(a, b, W, values=(0, 1)):
    """Amplitudes from the definition: explicit sum over hidden units."""
    amplitudes = []
    for visible in product(values, repeat=len(a)):
        v = np.array(visible)
        total = 0j
        for hidden in product(values, repeat=len(b)):
            h = np.array(hidden)
            total += np.exp(a @ v + b @ h + v @ W @ h)
        amplitudes.append(total)
    return np.array(amplitudes)


def amplitude_by_product(a, b, W, bits):
    """Return hidden arguments, hidden factors and the amplitude."""
    v = np.array(bits)
    x = b + v @ W
    factors = 1 + np.exp(x)
    return x, factors, np.exp(a @ v) * np.prod(factors)


def x_rule(a, b, W, q):
    a_new, W_new = a.copy(), W.copy()
    a_new[q] = -a[q]
    W_new[q] = -W[q]
    return a_new, b + W[q], W_new, np.exp(a[q])


def rz_rule(a, b, W, q, angle):
    a_new = a.copy()
    a_new[q] += 1j * angle
    return a_new, b.copy(), W.copy(), np.exp(-0.5j * angle)


def on_qubit(gate, q, n):
    """Full matrix of a one-qubit gate."""
    return np.kron(np.kron(np.eye(2**q), gate), np.eye(2**(n - q - 1)))


def rz_matrix(angle):
    return expm(-0.5j * angle * PAULI_Z)


def close(u, v, tol=1e-11):
    return np.linalg.norm(u - v) <= tol * np.linalg.norm(v)


def fidelity(u, v):
    return abs(np.vdot(u, v))**2 / (np.vdot(u, u).real * np.vdot(v, v).real)


def bloch(psi, q, n):
    norm2 = np.vdot(psi, psi).real
    return np.array([np.vdot(psi, on_qubit(p, q, n) @ psi).real / norm2
                     for p in (PAULI_X, PAULI_Y, PAULI_Z)])


rng = np.random.default_rng(7)


def random_complex(*shape):
    return 0.6 * (rng.normal(size=shape) + 1j * rng.normal(size=shape))


# Random gate sequences on random networks, against full matrices.
worst = 0.0
for n, m in [(1, 1), (2, 3), (3, 2), (4, 3)]:
    for trial in range(3):
        a, b, W = random_complex(n), random_complex(m), random_complex(n, m)
        dense = state_by_sum(a, b, W)
        by_product = np.array([amplitude_by_product(a, b, W, bits)[2]
                               for bits in product((0, 1), repeat=n)])
        assert close(by_product, dense)
        constant = 1.0 + 0j
        for step in range(10):
            q = int(rng.integers(n))
            if rng.random() < 0.5:
                a, b, W, c = x_rule(a, b, W, q)
                dense = on_qubit(PAULI_X, q, n) @ dense
            else:
                t = rng.uniform(-6, 6)
                a, b, W, c = rz_rule(a, b, W, q, t)
                dense = on_qubit(rz_matrix(t), q, n) @ dense
            constant *= c
            network = constant * state_by_sum(a, b, W)
            assert close(network, dense)
            error = np.linalg.norm(network - dense) / np.linalg.norm(dense)
            worst = max(worst, error)

# A state with a vanishing amplitude: the X rule needs no division.
a0, b0, W0 = np.array([0.3 + 0j]), np.array([1j * np.pi]), np.array([[0.5 + 0j]])
zero_state = state_by_sum(a0, b0, W0)
assert abs(zero_state[0]) < 1e-14 < abs(zero_state[1])
a1, b1, W1, c1 = x_rule(a0, b0, W0, 0)
assert close(c1 * state_by_sum(a1, b1, W1), PAULI_X @ zero_state)

# Units with values +1 and -1: both gates hold without any constant.
alpha, beta, omega = random_complex(3), random_complex(2), random_complex(3, 2)
spin_state = state_by_sum(alpha, beta, omega, values=(1, -1))
spin_product = np.array([
    np.exp(alpha @ np.array(s)) * np.prod(2 * np.cosh(beta + np.array(s) @ omega))
    for s in product((1, -1), repeat=3)])
assert close(spin_product, spin_state)
for q in range(3):
    alpha_x, omega_x = alpha.copy(), omega.copy()
    alpha_x[q] *= -1
    omega_x[q] *= -1
    assert close(state_by_sum(alpha_x, beta, omega_x, values=(1, -1)),
                 on_qubit(PAULI_X, q, 3) @ spin_state)
    alpha_z = alpha.copy()
    alpha_z[q] -= 0.5j * 1.3
    assert close(state_by_sum(alpha_z, beta, omega, values=(1, -1)),
                 on_qubit(rz_matrix(1.3), q, 3) @ spin_state)

# Worked example: X and then R_Z on the second qubit.
n, q, theta = 3, 1, np.pi / 3
a = np.array([0.2 + 0.1j, -0.3 + 0.4j, 0.5 - 0.2j])
b = np.array([0.1 - 0.3j, -0.4 + 0.2j])
W = np.array([[0.6 + 0.2j, -0.5 + 0.3j],
              [1.2 - 0.4j, -1.5 + 0.5j],
              [-0.3 + 0.6j, 0.9 - 0.1j]])
old = state_by_sum(a, b, W)
ax, bx, Wx, cx = x_rule(a, b, W, q)
after_x = state_by_sum(ax, bx, Wx)
az, bz, Wz, cz = rz_rule(ax, bx, Wx, q, theta)
new = state_by_sum(az, bz, Wz)
X_full, R_full = on_qubit(PAULI_X, q, n), on_qubit(rz_matrix(theta), q, n)
target = R_full @ X_full @ old
total_constant = cx * cz
assert close(cx * after_x, X_full @ old)
assert close(total_constant * new, target)

# Two X gates restore the parameters and the constants cancel.
a_back, b_back, W_back, c_back = x_rule(ax, bx, Wx, q)
assert np.allclose(a_back, a) and np.allclose(b_back, b)
assert np.allclose(W_back, W) and abs(cx * c_back - 1) < 1e-13

# Bloch components of the addressed qubit.
r_old, r_x, r_new = (bloch(s, q, n) for s in (old, after_x, new))
assert np.allclose(r_x, r_old * np.array([1, -1, -1]))
cos_t, sin_t = np.cos(theta), np.sin(theta)
assert np.allclose(r_new, [cos_t * r_x[0] - sin_t * r_x[1],
                           sin_t * r_x[0] + cos_t * r_x[1], r_x[2]])

# The reverse gate order gives another state, with a predicted fidelity.
ar, br, Wr, _ = rz_rule(a, b, W, q, theta)
ar, br, Wr, _ = x_rule(ar, br, Wr, q)
reverse = state_by_sum(ar, br, Wr)
order_fidelity = fidelity(new, reverse)
assert abs(order_fidelity - (cos_t**2 + sin_t**2 * r_old[2]**2)) < 1e-12

# Omitting the hidden-bias shift is a real error.
faulty_fidelity = fidelity(state_by_sum(ax, b, Wx), X_full @ old)
assert faulty_fidelity < 0.98

# Real parameters give positive amplitudes; the rotated state has phases.
real_state = state_by_sum(a.real, b.real, W.real)
assert np.all(real_state.real > 0) and np.allclose(real_state.imag, 0)
rotated = R_full @ real_state
relative_phase = np.angle(rotated[2] / rotated[0])
assert abs(relative_phase - theta) < 1e-12


def show(z):
    return f"{z.real:+.5f}{z.imag:+.5f}i"


def show_all(values):
    return "  ".join(show(z) for z in values)


print("All values dimensionless unless a unit is shown")
print(f"qubits {n}, hidden units {len(b)}, addressed qubit {q + 1}")
print(f"rotation angle: {theta:.6f} rad = {np.degrees(theta):.1f} deg")
print("visible biases a:", show_all(a))
print("hidden biases b:", show_all(b))
for j in range(n):
    print(f"weights of qubit {j + 1}:", show_all(W[j]))
print("after X, a_2:", show(ax[q]))
print("after X, b:", show_all(bx))
print("after X, weights of qubit 2:", show_all(Wx[q]))
print("after X and R_Z, a_2:", show(az[q]))
print("reverse order, a_2:", show(ar[q]))
print("constant from X:", show(cx))
print("constant from R_Z:", show(cz))
print("total constant:", show(total_constant), f"modulus {abs(total_constant):.6f}")
for label, parameters, bits in [("old 111", (a, b, W), (1, 1, 1)),
                                ("new 101", (az, bz, Wz), (1, 0, 1))]:
    x, factors, value = amplitude_by_product(*parameters, bits)
    print(label, "hidden arguments:", show_all(x))
    print(label, "hidden factors:", show_all(factors))
    print(label, "visible exponent:", show(parameters[0] @ np.array(bits)))
    print(label, "amplitude:", show(value))
print("bits | old network | gates on old vector | new network")
for i, bits in enumerate(product("01", repeat=n)):
    print("".join(bits), show(old[i]), show(target[i]), show(new[i]))
print(f"norm of old network vector: {np.linalg.norm(old):.6f}")
print(f"norm of new network vector: {np.linalg.norm(new):.6f}")
for label, r in [("before", r_old), ("after X", r_x), ("after X and R_Z", r_new)]:
    print(f"Bloch x,y,z of qubit 2 {label}: {r[0]:+.6f} {r[1]:+.6f} {r[2]:+.6f}")
print(f"fidelity between the two gate orders: {order_fidelity:.6f}")
print(f"fidelity of X rule without hidden-bias shift: {faulty_fidelity:.6f}")
print(f"largest relative error in random sequences: {worst:.1e}")
print("done: every assertion held")
```

Output:

```
All values dimensionless unless a unit is shown
qubits 3, hidden units 2, addressed qubit 2
rotation angle: 1.047198 rad = 60.0 deg
visible biases a: +0.20000+0.10000i  -0.30000+0.40000i  +0.50000-0.20000i
hidden biases b: +0.10000-0.30000i  -0.40000+0.20000i
weights of qubit 1: +0.60000+0.20000i  -0.50000+0.30000i
weights of qubit 2: +1.20000-0.40000i  -1.50000+0.50000i
weights of qubit 3: -0.30000+0.60000i  +0.90000-0.10000i
after X, a_2: +0.30000-0.40000i
after X, b: +1.30000-0.70000i  -1.90000+0.70000i
after X, weights of qubit 2: -1.20000+0.40000i  +1.50000-0.50000i
after X and R_Z, a_2: +0.30000+0.64720i
reverse order, a_2: +0.30000-1.44720i
constant from X: +0.68234+0.28849i
constant from R_Z: +0.86603-0.50000i
total constant: +0.73517-0.09133i modulus 0.740818
old 111 hidden arguments: +1.60000+0.10000i  -1.50000+0.90000i
old 111 hidden factors: +5.92829+0.49448i  +1.13870+0.17478i
old 111 visible exponent: +0.40000+0.30000i
old 111 amplitude: +8.79262+5.21719i
new 101 hidden arguments: +1.60000+0.10000i  -1.50000+0.90000i
new 101 hidden factors: +5.92829+0.49448i  +1.13870+0.17478i
new 101 visible exponent: +0.70000-0.10000i
new 101 amplitude: +13.67434+1.86462i
bits | old network | gates on old vector | new network
000 +3.44989-0.26739i +3.07884-2.07519i +4.46964-2.26747i
001 +7.84485-0.02202i +5.81940-1.41613i +8.03111-0.92856i
010 +3.70395-0.25774i +3.12138+1.49338i +3.93276+2.51992i
011 +5.74782+1.68329i +6.80485+3.90336i +8.46593+6.36123i
100 +4.96234+0.88176i +6.67740-2.72649i +9.39852-2.54107i
101 +8.78755+3.71900i +10.22322+0.12191i +13.67434+1.86462i
110 +7.14605+0.97749i +3.85663+3.24479i +4.62621+4.98840i
111 +8.79262+5.21719i +5.75074+7.61452i +6.43629+11.15713i
norm of old network vector: 19.904189
norm of new network vector: 26.867844
Bloch x,y,z of qubit 2 before: +0.963671 +0.126858 -0.040986
Bloch x,y,z of qubit 2 after X: +0.963671 -0.126858 +0.040986
Bloch x,y,z of qubit 2 after X and R_Z: +0.591698 +0.771135 +0.040986
fidelity between the two gate orders: 0.251260
fidelity of X rule without hidden-bias shift: 0.748463
largest relative error in random sequences: 1.5e-15
done: every assertion held
```
